# Current for Half-Probability Switching of a Spin-Torque Memory Cell: a numerical check

```python
"""Pulse current for thermally assisted spin-torque switching.

Result under test: with barrier Delta*(1-i)^2 (in kT), i = I/Ic, and constant
attempt time tau0, a pulse of length t switches with probability P when
    i = 1 - sqrt( ln( t / (tau0*ln(1/(1-P))) ) / Delta ).
Symbols: z = cosine of the angle between moment and easy axis (start z = 1),
k = relaxation rate of z, alpha = damping, Bk = anisotropy field,
h = opposing axial field / Bk, Ic = zero-temperature instability current.
Fokker-Planck work uses time in units of 1/k.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

# Inputs of the exercise
Delta, tau0, pulse, temperature = 60.0, 1e-9, 1e-3, 300.0
# Rough typical values for a perpendicular tunnel junction
alpha, polarization, Ms, thickness = 0.01, 0.6, 1.0e6, 1.5e-9
resistance_area, oxide_thickness = 10e-12, 1e-9      # ohm m^2, m
stray_field, exchange, kappa_oxide = 5e-3, 15e-12, 1.4  # T, J/m, W/(m K)
hot_temperature = 358.0

gamma = const.physical_constants["electron gyromag. ratio"][0]
kT = const.k * temperature


def required_current(P=0.5, barrier=Delta, attempt=tau0):
    return 1 - np.sqrt(np.log(pulse / (attempt * np.log(1 / (1 - P)))) / barrier)


def switching_probability(i):
    tau = tau0 * np.exp(Delta * (1 - i) ** 2)
    return -np.expm1(-pulse / tau)


i_half = required_current()

# Closed form against a root search on the probability itself
i_root = brentq(lambda i: switching_probability(i) - 0.5, 0.0, 0.99)
assert abs(i_root - i_half) < 1e-9
step = 1e-5
slope_numeric = (switching_probability(i_half + step)
                 - switching_probability(i_half - step)) / (2 * step)
slope = Delta * (1 - i_half) * np.log(2)
assert abs(slope_numeric / slope - 1) < 1e-5

# Device quantities; Bk makes the zero-current attempt time equal tau0
k_rate = np.sqrt(np.pi / Delta) / tau0
Bk = k_rate * (1 + alpha**2) / (alpha * gamma)
energy = Delta * kT
volume = 2 * energy / (Bk * Ms)
diameter = np.sqrt(4 * volume / (np.pi * thickness))
efficiency = polarization / (1 + polarization**2)    # parallel start
Ic = 4 * const.e * alpha * energy / (const.hbar * efficiency)


def llg_velocity(m, torque_field, opposing_field):
    """Solve the implicit Gilbert equation for dm/dt as a linear system."""
    axis = np.array([0.0, 0.0, 1.0])
    field = (Bk * m[2] - opposing_field) * axis
    torque = (-gamma * np.cross(m, field)
              + gamma * torque_field * np.cross(m, np.cross(m, axis)))
    cross_matrix = np.array([[0, -m[2], m[1]], [m[2], 0, -m[0]],
                             [-m[1], m[0], 0]])
    return np.linalg.solve(np.eye(3) - alpha * cross_matrix, torque)


# Equation of motion for z at random directions, currents and fields
rng = np.random.default_rng(4)
for _ in range(20):
    m = rng.normal(size=3)
    m /= np.linalg.norm(m)
    i, h = rng.uniform(0, 1.5), rng.uniform(-0.3, 0.3)
    direct = llg_velocity(m, i * alpha * Bk, h * Bk)[2]
    formula = k_rate * (1 - m[2] ** 2) * (m[2] - i - h)
    assert abs(direct - formula) < 1e-8 * k_rate

# Threshold in amperes: a slightly tilted moment returns below Ic, leaves above
tilted = np.array([np.sin(0.01), 0.0, np.cos(0.01)])
for factor, sign in ((0.99, 1), (1.01, -1)):
    torque_field = (const.hbar * efficiency * factor * Ic
                    / (2 * const.e * Ms * volume))
    assert sign * llg_velocity(tilted, torque_field, 0.0)[2] > 0


def log_escape_time(i, barrier):
    """Log of the mean time (units 1/k) from z=1 to a point past the saddle.

    Energies are measured from the well and from the saddle, so that no
    exponential overflows even when the escape time itself would.
    """
    edges = np.linspace(i - 0.5, 1.0, 20001)
    width = edges[1] - edges[0]
    z = 0.5 * (edges[1:] + edges[:-1])
    U = barrier * (-z**2 + 2 * i * z)
    U_well, U_top = barrier * (2 * i - 1), U.max()
    mass = np.exp(U_well - U) * width
    mass_above = np.cumsum(mass[::-1])[::-1] - 0.5 * mass
    integral = np.sum(np.exp(U - U_top) / (1 - z**2) * mass_above) * width
    return U_top - U_well + np.log(2 * barrier * integral)


def attempt_factor(i, barrier):
    """Attempt time in units 1/k from well and saddle expansion."""
    return np.sqrt(np.pi / barrier) / ((1 - i**2) * (1 - i))


# Quadratic barrier read off from the growth of the escape time with Delta
for i in (0.0, 0.3, 0.5, 0.7):
    growth = (log_escape_time(i, 800.0) - log_escape_time(i, 400.0)
              + 0.5 * np.log(2)) / 400.0
    assert abs(growth - (1 - i) ** 2) < 2e-4

# Attempt-time formula: leading order, so errors of order 1/barrier remain
time_ratio = {}
for i in (0.0, 0.3, i_half):
    errors = []
    for barrier in (Delta, 2 * Delta):
        log_estimate = np.log(attempt_factor(i, barrier)) + barrier * (1 - i) ** 2
        errors.append(np.expm1(log_escape_time(i, barrier) - log_estimate))
    assert abs(errors[0]) < 0.15 and abs(errors[1]) < 0.7 * abs(errors[0])
    time_ratio[i] = errors[0] + 1


def fokker_planck_probability(i, times, cells=800):
    """Probability of having crossed z=0, from a thermal start at i=0."""
    edges = np.linspace(0.0, 1.0, cells + 1)
    width = edges[1]
    z = 0.5 * (edges[1:] + edges[:-1])
    weight = np.exp(Delta * (z**2 - 2 * i * z))
    conductance = ((1 - edges**2) * np.exp(Delta * (edges**2 - 2 * i * edges))
                   / (2 * Delta * width**2))
    conductance[0] *= 2          # absorbing face is half a cell away
    diagonal = (conductance[:-1] + conductance[1:]) / weight
    off = -conductance[1:-1] / np.sqrt(weight[:-1] * weight[1:])
    rates, modes = eigh_tridiagonal(diagonal, off)
    start = np.exp(Delta * (z**2 - 1))
    start /= start.sum()
    amplitude = (modes.T @ np.sqrt(weight)) * (modes.T @ (start / np.sqrt(weight)))
    return np.array([1 - np.sum(amplitude * np.exp(-rates * k_rate * t))
                     for t in times])


# Current when the attempt time itself depends on current
i_corrected = brentq(
    lambda i: np.log(attempt_factor(i, Delta) / k_rate)
    + Delta * (1 - i) ** 2 - np.log(pulse / np.log(2)), 0.3, 0.7)
i_full = brentq(lambda i: fokker_planck_probability(i, [pulse])[0] - 0.5,
                0.45, 0.60, xtol=1e-6)
assert abs(i_full - i_corrected) < 0.003   # leading-order attempt time

# Exponential law in time, with the separately integrated mean escape time
times = np.array([0.2, 1.0, 3.0]) * pulse
P_full = fokker_planck_probability(i_full, times)
mean_time = np.exp(log_escape_time(i_full, Delta)) / k_rate
P_exponential = 1 - np.exp(-times / mean_time)
assert np.max(np.abs(P_full - P_exponential)) < 0.005


def barrier_by_work(i, h=0.0, asymmetry=0.0):
    """Barrier in kT by integrating the drift from saddle to well."""
    def force(z):
        return z - h - i * (1 + asymmetry) / (1 + asymmetry * z)
    saddle = brentq(force, 0.0, 1.0)
    return 2 * Delta * quad(force, saddle, 1.0)[0]


needed_barrier = np.log(pulse / (tau0 * np.log(2)))


def current_by_work(**effects):
    return brentq(lambda i: barrier_by_work(i, **effects) - needed_barrier,
                  0.1, 0.8)


assert abs(current_by_work() - i_half) < 1e-8
h_stray = stray_field / Bk
i_stray = current_by_work(h=h_stray)
assert abs(i_stray - (i_half - h_stray)) < 1e-8
i_angle = current_by_work(asymmetry=polarization**2)

# Other neglected effects, each sized separately
current = i_half * Ic
resistance = resistance_area / (np.pi * diameter**2 / 4)
voltage = current * resistance
heating = current**2 * resistance / (2 * kappa_oxide * diameter)
i_heated = required_current(barrier=Delta * temperature / (temperature + heating))
Delta_hot = Delta * temperature / hot_temperature
K_eff = Ms * Bk / 2
wall_barrier = 4 * np.sqrt(exchange * K_eff) * diameter * thickness / kT
wall_width = np.pi * np.sqrt(exchange / K_eff)
i_linear = 1 - needed_barrier / Delta
i_other = np.sqrt(1 - needed_barrier / Delta)

print(f"barrier Delta = {Delta:.0f} kT; attempt time = {tau0*1e9:.0f} ns; pulse = {pulse*1e3:.0f} ms")
print(f"temperature = {temperature:.0f} K; barrier energy = {energy/const.e:.3f} eV")
print(f"ln 2 = {np.log(2):.4f}")
print(f"required mean time t/ln2 = {pulse/np.log(2)*1e3:.4f} ms")
print(f"required time / attempt time = {pulse/np.log(2)/tau0:.4e}")
print(f"its logarithm = barrier left = {needed_barrier:.3f} kT")
print(f"barrier left / Delta = {needed_barrier/Delta:.4f}")
print(f"square root = 1 - i = {1-i_half:.4f}")
print(f"REQUIRED CURRENT I/Ic = {i_half:.4f}")
print(f"slope dP/di at midpoint = {slope:.2f}")
print(f"I/Ic for 10 % and 90 % switching = {required_current(0.1):.4f}, {required_current(0.9):.4f}")
print(f"zero-current mean time = {tau0*np.exp(Delta):.2e} s")
print(f"zero-current switching probability in pulse = {switching_probability(0.0):.2e}")
print(f"other reading, barrier Delta(1-i): I/Ic = {i_linear:.4f}")
print(f"other reading, barrier Delta(1-i^2): I/Ic = {i_other:.4f}")
print(f"damping = {alpha}; polarization = {polarization}; torque efficiency = {efficiency:.3f}")
print(f"magnetization = {Ms/1e6:.1f} MA/m; free-layer thickness = {thickness*1e9:.1f} nm")
print(f"relaxation rate k = {k_rate:.3e} 1/s; anisotropy field = {Bk*1e3:.1f} mT")
print(f"junction diameter = {diameter*1e9:.1f} nm")
print(f"threshold current Ic = {Ic*1e6:.2f} uA; required current = {current*1e6:.2f} uA")
print(f"attempt time at required current / at zero = {attempt_factor(i_half,Delta)/attempt_factor(0,Delta):.3f}")
print(f"integrated escape time / formula at required current = {time_ratio[i_half]:.4f}")
print(f"I/Ic with current-dependent attempt time, formula = {i_corrected:.4f}")
print(f"I/Ic from full Fokker-Planck solution = {i_full:.4f}")
for t, p, q in zip(times, P_full, P_exponential):
    print(f"P after {t*1e3:.1f} ms: Fokker-Planck = {p:.4f}, exponential = {q:.4f}")
print(f"opposing stray field = {stray_field*1e3:.0f} mT = {h_stray:.4f} Bk; I/Ic = {i_stray:.4f}")
print(f"I/Ic with angle-dependent torque at fixed current = {i_angle:.4f}")
print(f"resistance-area product = {resistance_area*1e12:.0f} ohm um2; resistance = {resistance:.0f} ohm")
print(f"voltage = {voltage*1e3:.1f} mV; oxide = {oxide_thickness*1e9:.0f} nm; field = {voltage/oxide_thickness/1e8:.2f} MV/cm")
print(f"oxide heat conductivity = {kappa_oxide} W/(m K); heating = {heating:.1f} K; I/Ic = {i_heated:.4f}")
print(f"at {hot_temperature:.0f} K, same barrier energy: Delta = {Delta_hot:.1f}; I/Ic = {required_current(barrier=Delta_hot):.4f}")
print(f"I/Ic for Delta 10 % lower, higher = {required_current(barrier=0.9*Delta):.4f}, {required_current(barrier=1.1*Delta):.4f}")
print(f"I/Ic for attempt time 0.1 ns, 10 ns = {required_current(attempt=tau0/10):.4f}, {required_current(attempt=tau0*10):.4f}")
print(f"exchange stiffness = {exchange*1e12:.0f} pJ/m; wall width = {wall_width*1e9:.1f} nm")
print(f"zero-current wall barrier = {wall_barrier:.1f} kT (uniform rotation: {Delta:.0f} kT)")
print("no test failed")
```

It prints:

```
barrier Delta = 60 kT; attempt time = 1 ns; pulse = 1 ms
temperature = 300 K; barrier energy = 1.551 eV
ln 2 = 0.6931
required mean time t/ln2 = 1.4427 ms
required time / attempt time = 1.4427e+06
its logarithm = barrier left = 14.182 kT
barrier left / Delta = 0.2364
square root = 1 - i = 0.4862
REQUIRED CURRENT I/Ic = 0.5138
slope dP/di at midpoint = 20.22
I/Ic for 10 % and 90 % switching = 0.4825, 0.5349
zero-current mean time = 1.14e+17 s
zero-current switching probability in pulse = 8.76e-21
other reading, barrier Delta(1-i): I/Ic = 0.7636
other reading, barrier Delta(1-i^2): I/Ic = 0.8739
damping = 0.01; polarization = 0.6; torque efficiency = 0.441
magnetization = 1.0 MA/m; free-layer thickness = 1.5 nm
relaxation rate k = 2.288e+08 1/s; anisotropy field = 130.0 mT
junction diameter = 57.0 nm
threshold current Ic = 34.23 uA; required current = 17.59 uA
attempt time at required current / at zero = 2.795
integrated escape time / formula at required current = 1.0722
I/Ic with current-dependent attempt time, formula = 0.5330
I/Ic from full Fokker-Planck solution = 0.5345
P after 0.2 ms: Fokker-Planck = 0.1294, exponential = 0.1294
P after 1.0 ms: Fokker-Planck = 0.5000, exponential = 0.4999
P after 3.0 ms: Fokker-Planck = 0.8750, exponential = 0.8749
opposing stray field = 5 mT = 0.0385 Bk; I/Ic = 0.4754
I/Ic with angle-dependent torque at fixed current = 0.4812
resistance-area product = 10 ohm um2; resistance = 3922 ohm
voltage = 69.0 mV; oxide = 1 nm; field = 0.69 MV/cm
oxide heat conductivity = 1.4 W/(m K); heating = 7.6 K; I/Ic = 0.5077
at 358 K, same barrier energy: Delta = 50.3; I/Ic = 0.4689
I/Ic for Delta 10 % lower, higher = 0.4875, 0.5364
I/Ic for attempt time 0.1 ns, 10 ns = 0.4758, 0.5550
exchange stiffness = 15 pJ/m; wall width = 47.7 nm
zero-current wall barrier = 81.5 kT (uniform rotation: 60 kT)
no test failed
```
